# Pair natural orbitals of a diagonal MP2 pair and their optimal truncation, part 1

(Sections cited here and not found follow in the second part.)

## The pair density, its natural orbitals and the best truncation

How many virtual orbitals a correlated electron pair needs depends on how they are chosen. Take the H–Cl bond pair of HCl in a basis with 39 virtual orbitals. If the ten canonical virtual orbitals most occupied by this pair are kept, 33 % of its second-order pair energy is lost. Ten pair natural orbitals lose 5.5 %. These percentages belong to this basis: in a larger one with 80 virtual orbitals the same two choices lose 50 % and 8.6 %. For this pair, picking canonical orbitals by their occupation means either keeping most of them or accepting a large error: even the 30 most occupied of the 39 still lose 3.1 %.

The rule is to diagonalize the density that the pair places in the virtual space. For two electrons excited from the same orbital and second-order amplitudes, this also diagonalizes the amplitude matrix, and cutting off the smallest occupations then gives the smallest possible error in that matrix.

### Setting and conventions

Hartree atomic units are used. The reference \(|0\rangle\) is a converged closed-shell Hartree–Fock determinant with real orbitals. The occupied orbitals \(i,j\) may be canonical or localized by an orthogonal rotation. The virtual orbitals \(a,b,c,d\) are orthonormal and canonical, with energies \(e_a\). The occupied Fock matrix is \(f_{ij}\). Two-electron integrals are written

\[
(ia|jb)=\iint \frac{\phi_i(\mathbf r)\phi_a(\mathbf r)\,\phi_j(\mathbf r')\phi_b(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r' .
\]

For the pair in which both electrons leave orbital \(i\), called the diagonal pair, set

\[
K_{ab}=(ia|ib),\qquad x_a=e_a-f_{ii},\qquad \Delta_{ab}=x_a+x_b .
\]

The assumption on the spectrum is \(x_a>0\) for every virtual orbital.

Let \(|ab\rangle\) be the determinant in which the spin-up electron of \(i\) has moved to \(a\) and the spin-down electron to \(b\):

\[
|ab\rangle=a^\dagger_{a\alpha}a_{i\alpha}\,a^\dagger_{b\beta}a_{i\beta}|0\rangle .
\]

These determinants are orthonormal, and \(|ab\rangle\) differs from \(|ba\rangle\) when \(a\neq b\). The pair function is

\[
\Psi_{ii}=\sum_{ab}T_{ab}|ab\rangle ,
\]

and it is left unnormalized, because its norm measures how strongly the pair is correlated.

### Lemma 1: the amplitudes

**Statement.** In second-order perturbation theory with the Fock operator as zeroth-order Hamiltonian, and with the couplings \(f_{ij}\), \(i\neq j\), neglected, the amplitudes and the pair energy are

\[
T_{ab}=-\frac{K_{ab}}{\Delta_{ab}},\qquad e_{ii}=\sum_{ab}K_{ab}T_{ab}.
\]

**Proof.** The first-order function makes the functional

\[
J=\langle\Psi_{ii}|\hat F-E_0|\Psi_{ii}\rangle+2\langle\Psi_{ii}|\hat H|0\rangle ,\qquad E_0=\langle 0|\hat F|0\rangle,
\]

stationary, since setting its variation to zero gives the first-order equation \((\hat F-E_0)\Psi_{ii}=-\hat H|0\rangle\) projected on the determinants \(|ab\rangle\). Moving two electrons from \(i\) to \(a\) and \(b\) changes the Fock energy by \(e_a+e_b-2f_{ii}=\Delta_{ab}\), and canonical virtual orbitals are not coupled by \(\hat F\). The matrix element \(\langle ab|\hat H|0\rangle\) contains only the direct integral \((ia|ib)\), because the exchange term vanishes for opposite spins. Hence, for trial amplitudes \(X_{ab}\),

\[
J[X]=2\sum_{ab}K_{ab}X_{ab}+\sum_{ab}\Delta_{ab}X_{ab}^2 .
\]

The derivative with respect to \(X_{ab}\) is \(2K_{ab}+2\Delta_{ab}X_{ab}\). It vanishes at \(X_{ab}=-K_{ab}/\Delta_{ab}\), which is a minimum because \(\Delta_{ab}>0\). There \(\Delta_{ab}T_{ab}^2=-K_{ab}T_{ab}\), so \(J[T]=2\sum KT-\sum KT=\sum KT\). This is the second-order energy \(\langle 0|\hat H|\Psi_{ii}\rangle\) of the pair. ∎

These amplitudes are called semicanonical. The neglect is no approximation when the occupied orbitals are canonical, since then \(f_{ij}=0\) for \(i\neq j\). For localized orbitals it is an approximation, whose size is given for the example below.

### Lemma 2: the pair density

Define the spin-summed density of the pair in the virtual space by

\[
D_{ab}=\langle\Psi_{ii}|E_{ab}|\Psi_{ii}\rangle,\qquad E_{ab}=a^\dagger_{a\alpha}a_{b\alpha}+a^\dagger_{a\beta}a_{b\beta}.
\]

The pair natural orbitals, or PNOs, are the orthonormal eigenvectors of \(D\), and its eigenvalues \(n_p\) are their occupations.

**Statement.** For the diagonal pair, \(T\) is symmetric and \(D=2T^2\).

**Proof.** The spin-up part of \(E_{ab}\) turns \(|bd\rangle\) into \(|ad\rangle\) and leaves the spin-down electron in \(d\). Its expectation value is therefore

\[
\sum_d T_{ad}T_{bd}=(TT^{\mathsf T})_{ab}.
\]

The spin-down part turns \(|cb\rangle\) into \(|ca\rangle\) and gives

\[
\sum_c T_{ca}T_{cb}=(T^{\mathsf T}T)_{ab}.
\]

Exchanging the integration variables shows \((ia|ib)=(ib|ia)\), so \(K\) is symmetric. \(\Delta\) is symmetric by its form, and hence \(T=T^{\mathsf T}\). Both contributions equal \(T^2\). ∎

The trace is \(\operatorname{tr}D=2\sum_{ab}T_{ab}^2=2\langle\Psi_{ii}|\Psi_{ii}\rangle\), which is two electrons times the weight of the pair function. A definition of \(D\) with another prefactor leaves the orbitals unchanged and rescales the occupations, so a numerical threshold on \(n_p\) has a meaning only together with the prefactor.

From \(D=2T^2\) it follows at once that an eigenvector of \(T\) with eigenvalue \(t\) is an eigenvector of \(D\) with eigenvalue \(2t^2\). The PNOs are defined from \(D\), however, so the converse is needed, and for a general symmetric matrix it is false. Take

\[
T=\begin{pmatrix}t&0\\0&-t\end{pmatrix},\qquad D=2t^2\begin{pmatrix}1&0\\0&1\end{pmatrix}.
\]

Every vector is an eigenvector of this \(D\). The basis \((1,1)/\sqrt2\), \((1,-1)/\sqrt2\) is a valid set of natural orbitals, but in it \(T\) has zero diagonal and off-diagonal elements \(t\). The next lemma excludes this case for MP2.

### Lemma 3: the amplitude matrix has no positive eigenvalue

**Statement.** For every real vector \(v\), \(\sum_{ab}v_aT_{ab}v_b\le 0\).

**Proof.** First consider \(K\). For a real vector \(w\), let \(\rho(\mathbf r)=\phi_i(\mathbf r)\sum_a w_a\phi_a(\mathbf r)\). Then \(\sum_{ab}w_aK_{ab}w_b\) is the Coulomb interaction of \(\rho\) with itself. With \(\hat\rho(\mathbf k)=\int\rho(\mathbf r)e^{-i\mathbf k\cdot\mathbf r}d\mathbf r\) and the transform \(4\pi/k^2\) of \(1/r\),

\[
\sum_{ab}w_aK_{ab}w_b=\int\frac{d\mathbf k}{(2\pi)^3}\,\frac{4\pi}{k^2}\,|\hat\rho(\mathbf k)|^2\ \ge 0 .
\]

Next, since \(x_a+x_b>0\), the denominator can be written as

\[
\frac{1}{x_a+x_b}=\int_0^\infty e^{-x_as}e^{-x_bs}\,ds .
\]

Inserting this in the amplitudes gives

\[
\sum_{ab}v_aT_{ab}v_b=-\int_0^\infty ds\sum_{ab}\left(v_ae^{-x_as}\right)K_{ab}\left(v_be^{-x_bs}\right).
\]

For each \(s\) the double sum has the form just treated, with \(w_a=v_ae^{-x_as}\), and is not negative. ∎

The sign has a physical meaning. In its eigenbasis \(T\) gives the spatial pair function

\[
u(\mathbf r_1,\mathbf r_2)=\sum_p t_p\,\varphi_p(\mathbf r_1)\varphi_p(\mathbf r_2),\qquad t_p\le 0 ,
\]

which is added to \(\phi_i(\mathbf r_1)\phi_i(\mathbf r_2)\). To first order in \(u\), the probability density of finding both electrons of the pair at the same point \(\mathbf r\) changes by \(2\phi_i(\mathbf r)^2u(\mathbf r,\mathbf r)=2\phi_i(\mathbf r)^2\sum_pt_p\varphi_p(\mathbf r)^2\). No term of this sum is positive, so at this order each PNO helps to keep the two electrons apart, or at worst does nothing.

### Theorem

Let the assumptions above hold, and order the PNOs \(\varphi_p\) of the diagonal pair by decreasing occupation \(n_p\).

**(a)** Every orthonormal eigenbasis of \(D\) diagonalizes \(T\), with \(t_p=-\sqrt{n_p/2}\).

**(b)** Let \(P\) be the orthogonal projector on any \(r\)-dimensional subspace of the virtual space, and let \(X=PXP\) be any amplitude matrix confined to it. Then

\[
\|T-X\|^2\ \ge\ \sum_{p>r}t_p^2=\frac12\sum_{p>r}n_p ,\qquad \|M\|^2=\sum_{ab}M_{ab}^2 ,
\]

and equality is reached by the first \(r\) PNOs with \(X=PTP\).

**Proof of (a).** Let \(Dv=nv\), and expand \(v=\sum_qc_qy_q\) in orthonormal eigenvectors \(y_q\) of \(T\) with eigenvalues \(\tau_q\). Since \(D=2T^2\),

\[
0=(D-n)v=\sum_qc_q\,(2\tau_q^2-n)\,y_q .
\]

Thus \(c_q\neq0\) requires \(\tau_q^2=n/2\). By Lemma 3, \(\tau_q\le0\), so each contributing \(\tau_q\) has the same value \(-\sqrt{n/2}\). Therefore \(Tv=-\sqrt{n/2}\,v\). This holds for degenerate occupations as well. ∎

**Proof of (b).** The matrix \(T-PTP\) is orthogonal, in the inner product \(\operatorname{tr}(A^{\mathsf T}B)\), to every matrix of the form \(PYP\), because \(\operatorname{tr}[PY^{\mathsf T}P(T-PTP)]=\operatorname{tr}[Y^{\mathsf T}(PTP-PTP)]=0\). Hence

\[
\|T-X\|^2=\|T-PTP\|^2+\|PTP-X\|^2 ,
\]

and the best choice inside a given subspace is \(X=PTP\). Expanding the remaining square with \(P^2=P\),

\[
\|T-PTP\|^2=\operatorname{tr}T^2-2\operatorname{tr}(TPTP)+\operatorname{tr}(PTPTP)=\operatorname{tr}T^2-\operatorname{tr}(PTPT).
\]

The task is to bound \(\operatorname{tr}(PTPT)\) from above. First,

\[
\operatorname{tr}(PT^2)-\operatorname{tr}(PTPT)=\operatorname{tr}[PT(1-P)T]=\|(1-P)TP\|^2\ge0 .
\]

Second, in the PNO basis \(\operatorname{tr}(PT^2)=\sum_pw_pt_p^2\), where \(w_p=\langle\varphi_p|P|\varphi_p\rangle\) satisfies \(0\le w_p\le1\) and \(\sum_pw_p=r\). Because \(t_p^2\ge t_r^2\) for \(p\le r\) and \(t_p^2\le t_r^2\) for \(p>r\),

\[
\sum_{p\le r}t_p^2-\sum_pw_pt_p^2=\sum_{p\le r}(1-w_p)t_p^2-\sum_{p>r}w_pt_p^2
\]

\[
\ge t_r^2\Big[r-\sum_{p\le r}w_p-\sum_{p>r}w_p\Big]=0 .
\]

Together, \(\operatorname{tr}(PTPT)\le\sum_{p\le r}t_p^2\), which gives the stated bound. For the first \(r\) PNOs, \(P\) commutes with \(T\), so \((1-P)TP=0\), and \(w_p\) is 1 for \(p\le r\) and 0 otherwise. Both inequalities become equalities. ∎

**Remark on uniqueness.** If \(n_r>n_{r+1}\), equality in the second step forces \(w_p=0\) for all \(p>r\), and the optimal subspace is unique. If \(n_r=n_{r+1}\), the cut falls inside a degenerate set and several subspaces are equally good. When the degeneracy comes from symmetry, a truncation that should respect that symmetry must keep or drop the whole set.

**Remark on compactness.** The theorem gives two savings. The subspace of dimension \(r\) is the best one in the norm of \(T\), and inside it the amplitude matrix has \(r\) nonzero elements at most, where a general symmetric matrix has \(r(r+1)/2\) independent ones. The second saving belongs to the MP2 amplitudes from which the PNOs were made. If the PNOs serve as a basis for a later coupled-cluster calculation, nothing shown here makes those amplitudes diagonal.

## Energy of the truncated pair, limits and an example

The symbols carried over are these. \(K_{ab}=(ia|ib)\) is the integral matrix of the diagonal pair, \(e_a\) are the virtual energies, \(f_{ii}\) is the Fock element of the occupied orbital, \(x_a=e_a-f_{ii}>0\), and \(\Delta_{ab}=x_a+x_b\). The amplitudes \(T_{ab}=-K_{ab}/\Delta_{ab}\) minimize \(J[X]=2\sum K_{ab}X_{ab}+\sum\Delta_{ab}X_{ab}^2\), and the minimum is the pair energy \(e_{ii}=\sum K_{ab}T_{ab}\). The pair density is \(D=2T^2\). Its eigenvectors, the PNOs \(\varphi_p\), diagonalize \(T\) with eigenvalues \(t_p=-\sqrt{n_p/2}\), and the \(r\) most occupied ones minimize the error of \(T\) in the norm \(\|M\|^2=\sum M_{ab}^2\).

A small error in the amplitudes is not yet a small error in the energy. For the diagonal pair the connection can be given in closed form.

### Proposition: each PNO has its own energy

Let \(F\) be the Fock operator in the virtual space, with matrix \(e_a\delta_{ab}\) in the canonical basis, and let \(\omega_p=F_{pp}-f_{ii}\) in the PNO basis. Keep any set \(R\) of PNOs and determine the amplitudes anew inside the space they span. The resulting pair energy is

\[
E_R=-\sum_{p\in R}n_p\,\omega_p ,\qquad\text{so that}\qquad E_R-e_{ii}=\sum_{p\notin R}n_p\,\omega_p .
\]

**Proof.** For symmetric \(X\), \(\sum\Delta_{ab}X_{ab}^2=2\operatorname{tr}(XFX)-2f_{ii}\operatorname{tr}X^2\). The functional is then

\[
J[X]=2\operatorname{tr}(KX)+2\operatorname{tr}(XFX)-2f_{ii}\operatorname{tr}X^2 ,
\]

which has the same form in every orthonormal basis. Its variation is

\[
\delta J=2\operatorname{tr}\{\delta X\,[K+FX+XF-2f_{ii}X]\}.
\]

In the full space the bracket must vanish at \(X=T\):

\[
K+FT+TF-2f_{ii}T=0 .
\]

Let \(P\) project on the span of \(R\). When \(X\) and \(\delta X\) are confined to this space, the condition is

\[
P\,[K+FX+XF-2f_{ii}X]\,P=0 .
\]

Try \(X=PTP\). Since \(P\) is built from eigenvectors of \(T\), \(PT=TP\), and so \(X=TP=PT\). Then \(PFXP=PFTP\) and \(PXFP=PTFP\). The left side becomes \(P[K+FT+TF-2f_{ii}T]P\), which is zero. The quadratic part of \(J\) is positive because every \(\Delta_{ab}>0\), so this solution is the minimum and the only one. Solving again inside the PNO space returns the old amplitudes unchanged.

At a stationary point the quadratic part of \(J\) equals \(-\operatorname{tr}(KX)\), and hence \(E_R=\operatorname{tr}(KX)=\sum_{p\in R}K_{pp}t_p\). The diagonal element of the full amplitude equation in the PNO basis reads

\[
K_{pp}+2F_{pp}t_p-2f_{ii}t_p=0\quad\Longrightarrow\quad K_{pp}=-2t_p\,\omega_p .
\]

Therefore \(K_{pp}t_p=-2t_p^2\omega_p=-n_p\omega_p\). The full set of PNOs gives \(e_{ii}\), and subtraction gives the error. ∎

Each PNO thus lowers the pair energy by its occupation times the mean cost \(\omega_p\) of lifting one electron into it. Since \(F_{pp}\) is an average of the \(e_a\) with the weights of \(\varphi_p\) on the canonical orbitals, \(\omega_p\) lies between the smallest and the largest \(x_a\). With \(\Delta_{\min}=2x_{\min}\) and \(\Delta_{\max}=2x_{\max}\), this bounds the energy error by the discarded occupation:

\[
\frac{\Delta_{\min}}2\sum_{p\notin R}n_p\ \le\ E_R-e_{ii}\ \le\ \frac{\Delta_{\max}}2\sum_{p\notin R}n_p .
\]

The truncated energy is never below the full one, and it falls or stays equal with each PNO added. The formula also shows that, among subsets of a given size taken from the PNOs, the lowest energy belongs to the largest values of \(n_p\omega_p\), which need not be the largest values of \(n_p\).

For the diagonal pair, the most occupied PNOs give the smallest possible error in the MP2 amplitude matrix, and each discarded PNO costs exactly \(n_p\omega_p\) in energy. What remains is to bound how many PNOs a threshold keeps, to compare the best norm with the best energy, to treat coupled amplitudes and pairs of two different orbitals, and to test the results on the HCl bond pair.
